# Heat conduction by air in a 2 nm slit pore: a program that tests the result

```python
"""
Result under test: gas conductivity of a narrow slit pore,
    kappa_g = kappa_0 / (1 + C*Kn),   Kn = lambda/d,   C = kappa_0/(G*lambda),
where kappa_0 is the bulk gas conductivity, lambda the mean free path,
d the wall separation and G the free-flight conductance per area.
For air C is close to 3.2, and with the coefficient 3.2 a 2 nm pore gives
2.4e-4 W/(m K).
The independent check solves a linearized relaxation-time kinetic equation
for a diatomic gas between two fully accommodating walls.
Kinetic units: speed sqrt(2 k_B T/m), length = that speed * relaxation time.
"""
import numpy as np
from scipy.constants import k as k_B, N_A, atm
from scipy.integrate import quad

# ---------- physical input ----------
kappa_0 = 0.026          # W/(m K)
kappa_0_rounding = 0.0005  # W/(m K), half a unit in the last given digit
mean_free_path = 68e-9   # m
width = 2e-9             # m
temperature = 300.0      # K
molar_mass = 0.0290      # kg/mol
gamma = 7 / 5
coefficient_rounded = 3.2

mass = molar_mass / N_A
density = atm / (k_B * temperature)
mean_speed = np.sqrt(8 * k_B * temperature / (np.pi * mass))
G = density * mean_speed / 4 * k_B * (gamma + 1) / (2 * (gamma - 1))
Kn = mean_free_path / width
C = kappa_0 / (G * mean_free_path)
kappa_rounded = kappa_0 / (1 + coefficient_rounded * Kn)
kappa_derived = kappa_0 / (1 + C * Kn)
kappa_free = G * width


# ---------- free-flight conductance by quadrature ----------
def wall_emission(T):
    """One-way particle flux and mean energy per emitted molecule."""
    sigma = np.sqrt(k_B * T / mass)

    def moment(power):
        return quad(lambda u: u**power * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                    0, 12)[0]

    flux = density * sigma * moment(1)
    normal_energy = 0.5 * mass * sigma**2 * moment(3) / moment(1)
    # two tangential and two rotational quadratic degrees of freedom
    return flux, normal_energy + 4 * 0.5 * k_B * T


particle_flux, energy_mid = wall_emission(temperature)
energy_hot = wall_emission(temperature + 0.5)[1]
energy_cold = wall_emission(temperature - 0.5)[1]
G_quadrature = particle_flux * (energy_hot - energy_cold)
assert abs(G_quadrature / G - 1) < 1e-7
assert abs(C - coefficient_rounded) < 0.05

# ---------- velocity quadrature for the kinetic equation ----------
nodes, node_weights = np.polynomial.legendre.leggauss(64)
t = (nodes + 1) / 2
speed = 6 * t**2
weight = node_weights / 2 * 12 * t * np.exp(-speed**2) / np.sqrt(np.pi)
h = speed**2 - 0.5
G_kinetic = 3 / (2 * np.sqrt(np.pi))

# Bulk conduction: correction odd in normal velocity, per unit gradient.
normal_part = speed * (speed**2 - 1.5)
other_part = 2 * speed
half_particle_flux = np.sum(weight * speed * normal_part)
half_heat_flux = np.sum(weight * speed
                        * (speed**2 * normal_part + other_part))
kappa_kinetic = 7 / 4
assert abs(half_particle_flux) < 1e-8
assert abs(half_heat_flux / kappa_kinetic - 0.5) < 1e-8


def kinetic_heat_flux(gap, cells=160):
    """Heat flux for unit temperature difference across the gap.

    Unknowns are density and temperature deviations in each cell and the
    density deviation of molecules emitted by the hot wall. The cold wall
    has the opposite deviations by symmetry.
    """
    index = np.arange(cells)
    distance = index[:, None] - index[None, :]
    K1, Kh, Khh = (np.zeros((cells, cells)) for _ in range(3))
    b1, bh, bhh = (np.zeros(cells) for _ in range(3))
    escape = np.zeros((len(speed), cells))
    through = np.zeros(len(speed))
    for j, c in enumerate(speed):
        a = gap / cells / c
        lost = -np.expm1(-a)
        average = lost / a
        transfer = np.where(
            distance > 0,
            lost * average * np.exp(-a * np.maximum(distance - 1, 0)), 0.0)
        transfer[index, index] = 1 - average
        both = transfer + transfer.T
        K1 += weight[j] * both
        Kh += weight[j] * h[j] * both
        Khh += weight[j] * h[j]**2 * both
        wall = average * np.exp(-a * index)
        wall = wall - wall[::-1]
        b1 += weight[j] * wall
        bh += weight[j] * h[j] * wall
        bhh += weight[j] * h[j]**2 * wall
        escape[j] = lost * np.exp(-a * index)
        through[j] = 1 + np.exp(-a * cells)
    wc = weight * speed
    matrix = np.zeros((2*cells + 1, 2*cells + 1))
    rhs = np.zeros(2*cells + 1)
    identity = np.eye(cells)
    matrix[:cells, :cells] = identity - K1
    matrix[:cells, cells:-1] = -Kh
    matrix[:cells, -1] = -b1
    rhs[:cells] = 0.5 * bh
    matrix[cells:-1, :cells] = -Kh
    matrix[cells:-1, cells:-1] = 2.5 * identity - Khh - 2 * K1
    matrix[cells:-1, -1] = -bh
    rhs[cells:-1] = 0.5 * bhh + b1
    # zero net particle flux at the hot wall
    matrix[-1, :cells] = -(wc @ escape)
    matrix[-1, cells:-1] = -((wc * h) @ escape)
    matrix[-1, -1] = np.sum(wc * through)
    rhs[-1] = -0.5 * np.sum(wc * h * through)
    solution = np.linalg.solve(matrix, rhs)
    nu, theta, emitted = solution[:cells], solution[cells:-1], solution[-1]
    net_normal = ((emitted + 0.5*h) * through
                  - escape @ nu - h * (escape @ theta))
    net_other = through - 2 * (escape @ theta)
    return np.sum(wc * (speed**2 * net_normal + net_other))


# ---------- limits and mesh of the kinetic solution ----------
flux_free = kinetic_heat_flux(1e-5)
assert abs(flux_free / G_kinetic - 1) < 1e-3
slope = (1/kinetic_heat_flux(20.0) - 1/kinetic_heat_flux(10.0)) / 10
kappa_from_slope = 1 / slope
assert abs(kappa_from_slope / kappa_kinetic - 1) < 0.01
mesh_change = abs(kinetic_heat_flux(2.0, 80) / kinetic_heat_flux(2.0) - 1)
assert mesh_change < 0.002

# ---------- series formula against the kinetic solution ----------
table = []
for knudsen in (0.03, 0.1, 0.3, 1.0, 3.0, 10.0, Kn):
    resistance_ratio = C * knudsen
    gap = kappa_kinetic / (G_kinetic * resistance_ratio)
    ratio_kinetic = kinetic_heat_flux(gap) * gap / kappa_kinetic
    ratio_series = 1 / (1 + resistance_ratio)
    table.append((knudsen, ratio_series, ratio_kinetic,
                  ratio_series / ratio_kinetic - 1))
largest_error = max(abs(row[3]) for row in table)
# The series formula is an interpolation, so agreement is approximate.
assert largest_error < 0.15
assert abs(table[-1][3]) < 0.02
kappa_pore_kinetic = kappa_0 * table[-1][2]

# ---------- incomplete accommodation by repeated wall bounces ----------
accommodation = 0.8
toward_cold, toward_hot = 0.0, 0.0
for bounce in range(100):
    toward_cold = accommodation * 1.0 + (1 - accommodation) * toward_hot
    toward_hot = (1 - accommodation) * toward_cold
bounce_factor = toward_cold - toward_hot
wall_factor = (2 - accommodation) / accommodation
assert abs(bounce_factor * wall_factor - 1) < 1e-12
kappa_partial = kappa_0 / (1 + C * wall_factor * Kn)

# ---------- stated result ----------
assert f"{kappa_rounded:.1e}" == "2.4e-04"
# The derived coefficient inherits the rounding of the given kappa_0.
input_uncertainty = kappa_0_rounding / kappa_0
coefficient_effect = kappa_derived / kappa_rounded - 1
assert abs(coefficient_effect) < input_uncertainty

print("INPUT")
print(f"bulk air conductivity: {kappa_0:.3f} W/(m K)")
print(f"mean free path: {mean_free_path*1e9:.0f} nm")
print(f"pore width: {width*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"pressure: {atm:.0f} Pa")
print(f"molar mass: {molar_mass*1e3:.1f} g/mol")
print(f"heat capacity ratio gamma: {gamma:.1f} (no unit)")
print("ORIGIN OF THE COEFFICIENT")
print(f"molecular mass: {mass:.3e} kg")
print(f"number density: {density:.3e} m^-3")
print(f"mean speed: {mean_speed:.1f} m/s")
print(f"one-way particle flux: {particle_flux:.3e} m^-2 s^-1")
print(f"energy per crossing / k_B T: {energy_mid/(k_B*temperature):.3f}")
print(f"G from formula: {G:.4e} W/(m^2 K)")
print(f"G from quadrature: {G_quadrature:.4e} W/(m^2 K)")
print(f"derived coefficient C: {C:.3f} (no unit)")
print("PORE RESULT")
print(f"Knudsen number: {Kn:.1f} (no unit)")
print(f"denominator with 3.2: {1+coefficient_rounded*Kn:.1f} (no unit)")
print(f"kappa_g with 3.2: {kappa_rounded:.3e} W/(m K)")
print(f"kappa_g with 3.2: {kappa_rounded*1e3:.3f} mW/(m K)")
print(f"kappa_g with derived C: {kappa_derived:.3e} W/(m K)")
print(f"change from 3.2 to derived C: {100*coefficient_effect:+.2f} %")
print(f"rounding uncertainty of kappa_0: {100*input_uncertainty:.2f} %")
print(f"free-flight limit G d: {kappa_free:.3e} W/(m K)")
print(f"kappa_g from kinetic solution: {kappa_pore_kinetic:.3e} W/(m K)")
print(f"bulk-to-pore ratio with 3.2: {kappa_0/kappa_rounded:.1f} (no unit)")
print(f"gas resistance d/kappa_0: {width/kappa_0:.3e} m^2 K/W")
print(f"two-wall resistance 1/G: {1/G:.3e} m^2 K/W")
print(f"mean molecules in cube of side d: {density*width**3:.3f}")
print("INCOMPLETE ACCOMMODATION")
print(f"accommodation a: {accommodation:.1f} (no unit)")
print(f"wall resistance factor: {wall_factor:.3f} (no unit)")
print(f"coefficient C at this a: {C*wall_factor:.3f} (no unit)")
print(f"kappa_g at this a: {kappa_partial:.3e} W/(m K)")
print("KINETIC CHECK: kappa_g/kappa_0")
for knudsen, series, kinetic, error in table:
    print(f"Kn {knudsen:5.2f}: series {series:.5f}, "
          f"kinetic {kinetic:.5f}, series error {100*error:+.2f} %")
print(f"largest series error in table: {100*largest_error:.2f} %")
print(f"bulk slope / expected: {kappa_from_slope/kappa_kinetic:.5f}")
print(f"free-flight flux / expected: {flux_free/G_kinetic:.5f}")
print(f"flux change on halving cells: {100*mesh_change:.4f} %")
print("finished without a failed check")
```

Printed output:

```
INPUT
bulk air conductivity: 0.026 W/(m K)
mean free path: 68 nm
pore width: 2 nm
temperature: 300 K
pressure: 101325 Pa
molar mass: 29.0 g/mol
heat capacity ratio gamma: 1.4 (no unit)
ORIGIN OF THE COEFFICIENT
molecular mass: 4.816e-26 kg
number density: 2.446e+25 m^-3
mean speed: 468.0 m/s
one-way particle flux: 2.862e+27 m^-2 s^-1
energy per crossing / k_B T: 3.000
G from formula: 1.1855e+05 W/(m^2 K)
G from quadrature: 1.1855e+05 W/(m^2 K)
derived coefficient C: 3.225 (no unit)
PORE RESULT
Knudsen number: 34.0 (no unit)
denominator with 3.2: 109.8 (no unit)
kappa_g with 3.2: 2.368e-04 W/(m K)
kappa_g with 3.2: 0.237 mW/(m K)
kappa_g with derived C: 2.350e-04 W/(m K)
change from 3.2 to derived C: -0.77 %
rounding uncertainty of kappa_0: 1.92 %
free-flight limit G d: 2.371e-04 W/(m K)
kappa_g from kinetic solution: 2.337e-04 W/(m K)
bulk-to-pore ratio with 3.2: 109.8 (no unit)
gas resistance d/kappa_0: 7.692e-08 m^2 K/W
two-wall resistance 1/G: 8.435e-06 m^2 K/W
mean molecules in cube of side d: 0.196
INCOMPLETE ACCOMMODATION
accommodation a: 0.8 (no unit)
wall resistance factor: 1.500 (no unit)
coefficient C at this a: 4.838 (no unit)
kappa_g at this a: 1.571e-04 W/(m K)
KINETIC CHECK: kappa_g/kappa_0
Kn  0.03: series 0.91178, kinetic 0.90034, series error +1.27 %
Kn  0.10: series 0.75613, kinetic 0.72580, series error +4.18 %
Kn  0.30: series 0.50824, kinetic 0.47445, series error +7.12 %
Kn  1.00: series 0.23667, kinetic 0.22172, series error +6.74 %
Kn  3.00: series 0.09367, kinetic 0.09008, series error +3.99 %
Kn 10.00: series 0.03007, kinetic 0.02959, series error +1.64 %
Kn 34.00: series 0.00904, kinetic 0.00899, series error +0.56 %
largest series error in table: 7.12 %
bulk slope / expected: 1.00457
free-flight flux / expected: 0.99999
flux change on halving cells: 0.0065 %
finished without a failed check
```
